# Real solid harmonics and the Cartesian-to-spherical matrix

## Conventions and premises

Coordinates are measured from the centre of a shell, with $r^2=x^2+y^2+z^2$, $\rho^2=x^2+y^2$, $u=\cos\theta=z/r$ and $x+\mathrm{i}y=\rho e^{\mathrm{i}\varphi}$. The upright $\mathrm{i}$ is the imaginary unit; italic $i,j,k$ are non-negative integer exponents. The Legendre polynomial $P_l(u)$ has $P_l(1)=1$, and $P_l^{(m)}$ is its $m$th derivative.

For $0\le m\le l$ define, without the Condon–Shortley sign $(-1)^m$,

$$C_{lm}=n_{lm}\,(x+\mathrm{i}y)^m\,r^{l-m}P_l^{(m)}(z/r),\qquad n_{lm}=\sqrt{\frac{(l-m)!}{(l+m)!}}.\tag{1}$$

The real solid harmonics are

$$S_{l0}=C_{l0},\qquad S_{lm}=\sqrt2\,\operatorname{Re}C_{lm},\qquad S_{l,-m}=\sqrt2\,\operatorname{Im}C_{lm}\quad(m>0).\tag{2}$$

We set $S_{lm}=0$ for $|m|>l$, and $(-1)!!=1$. An overbar denotes the average over the unit sphere, $\overline{q}=\frac{1}{4\pi}\int q\,d\Omega$.

Three standard properties of the Legendre polynomials serve as premises. The first two are Bonnet's recurrence and the derivative relation, with $P_{-1}=0$:

$$(l+1)P_{l+1}=(2l+1)uP_l-lP_{l-1},\qquad P'_{l+1}-P'_{l-1}=(2l+1)P_l.\tag{3}$$

The third is the orthogonality relation

$$\int_{-1}^{1}(1-u^2)^mP_l^{(m)}P_{l'}^{(m)}\,du=\frac{2\,\delta_{ll'}}{(2l+1)\,n_{lm}^2}.\tag{4}$$

## Problem 1. Polynomials and their norm

Show that $S_{lm}$ is a homogeneous polynomial of degree $l$ that obeys Laplace's equation. Find its norm on the unit sphere, and count the monomials available for expanding it.

**Solution.** The polynomial $P_l^{(m)}$ has degree $l-m$ and parity $(-1)^{l-m}$. Hence $r^{l-m}P_l^{(m)}(z/r)$ is a sum of terms $z^{l-m-2n}r^{2n}$ with integer $n\ge0$. Each is a polynomial of degree $l-m$, and the factor $(x+\mathrm{i}y)^m$ raises the degree to $l$.

In polar coordinates,

$$C_{lm}=n_{lm}\,r^l(1-u^2)^{m/2}P_l^{(m)}(u)\,e^{\mathrm{i}m\varphi},$$

which is $r^l$ times a spherical harmonic of degree $l$. The radial part of the Laplacian multiplies this function by $l(l+1)/r^2$ and the angular part by $-l(l+1)/r^2$. The sum vanishes, for the real and imaginary parts separately.

> **Predict.** What does the factor $\sqrt2$ in (2) do to the norm, and why is it absent for $m=0$?

For $m>0$ the azimuthal average of $\cos^2m\varphi$ or $\sin^2m\varphi$ is $1/2$, and the squared factor $\sqrt2$ restores it to 1. For $m=0$ the average is already 1. Different azimuthal factors are orthogonal, and (4) handles the polar integral, so

$$\overline{S_{lm}S_{l'm'}}=\frac{\delta_{ll'}\delta_{mm'}}{2l+1}.\tag{5}$$

This is **Racah normalisation**. Since $\overline{z^{2l}}=1/(2l+1)$, every $S_{lm}$ has the same norm as the monomial $z^l$.

To count the monomials $x^iy^jz^k$ with $i+j+k=l$, fix $k$, which leaves $l-k+1$ choices of $(i,j)$. Summing over $k$ from 0 to $l$ gives

$$N_l=\tfrac12(l+1)(l+2).$$

The expansion of the $2l+1$ harmonics in monomials is therefore a matrix with $2l+1$ rows and $N_l$ columns.

## Problem 2. Raising $l$ at fixed $m$

Express $S_{l+1,m}$ through $S_{lm}$ and $S_{l-1,m}$ for $|m|\le l$.

**Solution.**

> **Predict.** Which polynomials of degree one and two can multiply $S_{lm}$ and $S_{l-1,m}$ without changing their dependence on $\varphi$?

The candidates are $z$ in degree one, and combinations of $z^2$ and $r^2$ in degree two. To find the coefficients, differentiate Bonnet's recurrence $m\ge1$ times with the Leibniz rule:

$$(l+1)P_{l+1}^{(m)}=(2l+1)uP_l^{(m)}+m(2l+1)P_l^{(m-1)}-lP_{l-1}^{(m)}.$$

The derivative relation in (3), differentiated $m-1$ times, replaces $(2l+1)P_l^{(m-1)}$ by $P_{l+1}^{(m)}-P_{l-1}^{(m)}$. Collecting terms gives

$$(l-m+1)P_{l+1}^{(m)}=(2l+1)uP_l^{(m)}-(l+m)P_{l-1}^{(m)}.$$

For $m=0$ this is Bonnet's recurrence itself. Multiply it by $n_{lm}(x+\mathrm{i}y)^mr^{l+1-m}$ and use $ru=z$:

$$(l-m+1)\frac{n_{lm}}{n_{l+1,m}}C_{l+1,m}=(2l+1)zC_{lm}-(l+m)\frac{n_{lm}}{n_{l-1,m}}r^2C_{l-1,m}.$$

For $m=l$ the last term is absent, because $P_{l-1}^{(l)}=0$. The ratios follow from (1):

$$\frac{n_{lm}}{n_{l+1,m}}=\sqrt{\frac{l+m+1}{l-m+1}},\qquad\frac{n_{lm}}{n_{l-1,m}}=\sqrt{\frac{l-m}{l+m}}.$$

> **Predict.** Will the cosine-type and sine-type functions need separate recurrences?

They will not. All multipliers are real, so the real and imaginary parts obey the same relation, and the factor $\sqrt2$ is common to its three terms. The coefficients are unchanged by $m\to-m$, so for $l\ge0$ and $-l\le m\le l$

$$\boxed{S_{l+1,m}=\frac{(2l+1)\,z\,S_{lm}-\sqrt{(l+m)(l-m)}\;r^2S_{l-1,m}}{\sqrt{(l+m+1)(l-m+1)}}}\tag{6}$$

At $m=\pm l$ this reduces to $S_{l+1,\pm l}=\sqrt{2l+1}\,z\,S_{l,\pm l}$.

## Problem 3. The two missing functions

Equation (6) supplies $2l+1$ of the $2l+3$ functions of degree $l+1$. Find the remaining two, and the starting values.

**Solution.** The missing functions have $m=\pm(l+1)$. The leading coefficient of $P_l$ is $(2l)!/[2^l(l!)^2]$, so $P_l^{(l)}$ is the constant $(2l)!/(2^ll!)$. Equation (1) then gives

$$C_{ll}=\frac{\sqrt{(2l)!}}{2^l\,l!}\,(x+\mathrm{i}y)^l.$$

Raising $l$ by one multiplies the prefactor by $\sqrt{(2l+1)(2l+2)}/(2l+2)$, so

$$C_{l+1,l+1}=\sqrt{\frac{2l+1}{2l+2}}\,(x+\mathrm{i}y)\,C_{ll}.$$

> **Predict.** On separating real and imaginary parts, which of the two equations acquires a minus sign?

For $l\ge1$, definition (2) says $\sqrt2\,C_{ll}=S_{ll}+\mathrm{i}S_{l,-l}$. Multiplication by $x+\mathrm{i}y$ gives the real part $xS_{ll}-yS_{l,-l}$ and the imaginary part $xS_{l,-l}+yS_{ll}$. The minus sign belongs to the cosine-type function:

$$\boxed{S_{l+1,\pm(l+1)}=\sqrt{\frac{2l+1}{2l+2}}\,\bigl(x\,S_{l,\pm l}\mp y\,S_{l,\mp l}\bigr),\qquad l\ge1}\tag{7}$$

> **Predict.** Which step of this argument excludes $l=0$?

The step $\sqrt2\,C_{ll}=S_{ll}+\mathrm{i}S_{l,-l}$ needs two distinct real functions, whereas $C_{00}=S_{00}=1$ is a single one and carries no $\sqrt2$. The complex relation still holds at $l=0$ and gives $C_{11}=(x+\mathrm{i}y)/\sqrt2$. Together with (6) at $l=0$, this yields the starting values

$$S_{00}=1,\qquad S_{11}=x,\qquad S_{1,-1}=y,\qquad S_{10}=z.$$

By induction on $l$, these values and equations (6) and (7) determine every $S_{lm}$.

## Problem 4. From polynomials to a matrix

Define the matrix $T^{l}$ by

$$S_{lm}=\sum_{i+j+k=l}T^{l}_{m;ijk}\,x^iy^jz^k.\tag{8}$$

Turn the recurrences into rules for its entries, and construct $T^2$.

**Solution.** Monomials are linearly independent, so the entries are unique and coefficients can be compared on the two sides of each recurrence.

> **Predict.** What does multiplication by $z$ do to the exponents? How many terms does multiplication by $r^2$ produce?

Multiplication by $z$ raises $k$ by one. Multiplication by $r^2$ produces three terms, each with one exponent raised by two. Let an entry be zero if an exponent is negative or if $|m|$ exceeds its degree. Then, for $i+j+k=l+1$, equation (6) becomes

$$T^{l+1}_{m;ijk}=\frac{(2l+1)T^{l}_{m;i,j,k-1}-\sqrt{l^2-m^2}\,\bigl(T^{l-1}_{m;i-2,j,k}+T^{l-1}_{m;i,j-2,k}+T^{l-1}_{m;i,j,k-2}\bigr)}{\sqrt{(l+1)^2-m^2}},\tag{9}$$

and equation (7), for $l\ge1$, becomes

$$T^{l+1}_{\pm(l+1);ijk}=\sqrt{\frac{2l+1}{2l+2}}\,\bigl(T^{l}_{\pm l;i-1,j,k}\mp T^{l}_{\mp l;i,j-1,k}\bigr).\tag{10}$$

For the d shell put $l=1$. Equation (6) gives

$$S_{20}=\tfrac12(3z^2-r^2),\qquad S_{21}=\sqrt3\,xz,\qquad S_{2,-1}=\sqrt3\,yz,$$

and equation (7) gives

$$S_{22}=\tfrac{\sqrt3}{2}(x^2-y^2),\qquad S_{2,-2}=\sqrt3\,xy.$$

With rows $m=0,1,-1,2,-2$ and columns $x^2,y^2,z^2,xy,xz,yz$, the matrix is

$$T^2=\begin{pmatrix}-\tfrac12&-\tfrac12&1&0&0&0\\0&0&0&0&\sqrt3&0\\0&0&0&0&0&\sqrt3\\\tfrac{\sqrt3}{2}&-\tfrac{\sqrt3}{2}&0&0&0&0\\0&0&0&\sqrt3&0&0\end{pmatrix}.$$

## Problem 5. Normalised basis functions

Let all functions of a shell share one real radial factor $f(r)$ with $\int_0^\infty r^{2l+2}f^2\,dr=1$. Find the matrix $U$ that turns individually normalised Cartesian functions into normalised spherical ones, and the orthonormality condition it satisfies.

**Solution.** We first need the sphere average of a monomial. It vanishes by symmetry if any exponent is odd. For even exponents with sum $n$, integrate $x^iy^jz^ke^{-r^2/2}$ over all space in two ways. Cartesian coordinates give $(2\pi)^{3/2}(i-1)!!\,(j-1)!!\,(k-1)!!$. Polar coordinates give $(2\pi)^{3/2}(n+1)!!$ times the sphere average. Therefore

$$\overline{x^iy^jz^k}=\frac{(i-1)!!\,(j-1)!!\,(k-1)!!}{(i+j+k+1)!!}.\tag{11}$$

Write $D_{ijk}=(2i-1)!!\,(2j-1)!!\,(2k-1)!!$. By (5) and (11), the functions of unit norm are

$$\chi_{lm}=\sqrt{\frac{2l+1}{4\pi}}\,S_{lm}f,\qquad g_{ijk}=\sqrt{\frac{(2l+1)!!}{4\pi D_{ijk}}}\,x^iy^jz^kf.$$

> **Predict.** Does passing from $T$ to $U$ rescale rows or columns, and does $f$ enter?

The columns are rescaled, because the normalising factor depends on $(i,j,k)$ but not on $m$. The common factor $f$ cancels. Substitution into (8) gives

$$\chi_{lm}=\sum_{i+j+k=l}U_{m;ijk}\,g_{ijk},\qquad U_{m;ijk}=T^l_{m;ijk}\sqrt{\frac{D_{ijk}}{(2l-1)!!}}.\tag{12}$$

The same $U$ thus serves a single Gaussian of any exponent and any contraction of Gaussians.

Equation (11) also gives the overlap matrix $G$ of the Cartesian functions:

$$G_{ijk,i'j'k'}=\frac{(i+i'-1)!!\,(j+j'-1)!!\,(k+k'-1)!!}{\sqrt{D_{ijk}D_{i'j'k'}}}\tag{13}$$

when all three sums of exponents are even, and zero otherwise.

> **Predict.** Must the squares of the entries in a row of $U$ add up to 1?

They need not, since the Cartesian functions overlap. Orthonormality of the $\chi_{lm}$ reads

$$UGU^{\mathsf T}=\mathbb 1_{2l+1}.\tag{14}$$

For example, $\chi_{22}=\tfrac{\sqrt3}{2}(g_{200}-g_{020})$ has squared coefficients that sum to $3/2$. Equation (13) gives an overlap of $1/3$ between its two components, so its squared norm is $\tfrac34\left(2-\tfrac23\right)=1$.

## Problem 6. What the matrix discards

For $l\ge2$ the matrix $U$ has fewer rows than columns. Identify the missing functions, and find how integrals and orbital coefficients transform.

**Solution.**

> **Predict.** Evaluate $N_l-(2l+1)$. Which set of polynomials has that dimension?

The difference is $l(l-1)/2=N_{l-2}$, the dimension of the set of polynomials of degree $l-2$ multiplied by $r^2$. Repeating this reduction leads to the functions

$$\chi^{(l)}_{LM}=\sqrt{\frac{2L+1}{4\pi}}\;r^{\,l-L}S_{LM}\,f,\qquad L=l,\ l-2,\ \dots,\ 1\text{ or }0,\tag{15}$$

with $|M|\le L$. Each is $f$ times a homogeneous polynomial of degree $l$, so it lies in the Cartesian shell. They are orthonormal by (5). Their number is $N_l$, because the sum of $2L+1=N_L-N_{L-2}$ telescopes. They therefore form a basis of that shell.

The rows of $U$ select the members with $L=l$. A Cartesian d shell contains in addition the s-type function $r^2f$. A Cartesian h shell, $l=5$, splits into 11 h functions, 7 f functions and 3 p functions.

For a linear operator $\hat O$ between shells $A$ and $B$, inserting (12) on both sides gives

$$O^{\mathrm{sph}}=U_A\,O^{\mathrm{cart}}\,U_B^{\mathsf T}.$$

By the same linearity, a two-electron integral takes one factor $U$ on each of its four indices. An orbital with spherical coefficients $\mathbf c^{\mathrm{sph}}$ has the Cartesian coefficients $U^{\mathsf T}\mathbf c^{\mathrm{sph}}$.

> **Predict.** Which matrix leads back from Cartesian to spherical coefficients?

Within one shell the functions (15) are orthonormal, so the coefficient of $\chi_{lm}$ is its overlap with that shell's part of the orbital. The matrix is therefore $UG$, applied shell by shell. Equation (14) shows that it undoes $U^{\mathsf T}$. In the opposite order the product $\Pi=U^{\mathsf T}UG$ satisfies $\Pi^2=\Pi$ and has trace $2l+1$: it is the projector that removes the functions with $L<l$.

## Problem 7. Climbing to $l=5$

Generate the eleven solid harmonics of an h shell.

**Solution.** Write $(x+\mathrm{i}y)^m=A_m+\mathrm{i}B_m$ with real $A_m$ and $B_m$. The binomial theorem gives $A_0=1$ and

| $m$ | $A_m$ | $B_m$ |
|---|---|---|
| 1 | $x$ | $y$ |
| 2 | $x^2-y^2$ | $2xy$ |
| 3 | $x^3-3xy^2$ | $3x^2y-y^3$ |
| 4 | $x^4-6x^2y^2+y^4$ | $4x^3y-4xy^3$ |
| 5 | $x^5-10x^3y^2+5xy^4$ | $5x^4y-10x^2y^3+y^5$ |

By (1) and (2), $S_{lm}=F_{lm}A_m$ for $m\ge0$ and $S_{l,-m}=F_{lm}B_m$ for $m>0$, with the same polynomial $F_{lm}$ in $z$ and $\rho^2$. This polynomial obeys (6) with $r^2=z^2+\rho^2$, while (7) becomes $F_{l+1,l+1}=\sqrt{(2l+1)/(2l+2)}\,F_{ll}$.

Start from $F_{10}=z$, $F_{11}=1$ and the d-shell values $F_{20}=z^2-\tfrac12\rho^2$, $F_{21}=\sqrt3\,z$, $F_{22}=\sqrt3/2$. Two rounds of the recurrences give

| $m$ | $F_{3m}$ | $F_{4m}$ |
|---|---|---|
| 0 | $z^3-\tfrac32z\rho^2$ | $z^4-3z^2\rho^2+\tfrac38\rho^4$ |
| 1 | $\tfrac{\sqrt6}{4}(4z^2-\rho^2)$ | $\tfrac{\sqrt{10}}{4}z(4z^2-3\rho^2)$ |
| 2 | $\tfrac{\sqrt{15}}{2}z$ | $\tfrac{\sqrt5}{4}(6z^2-\rho^2)$ |
| 3 | $\tfrac{\sqrt{10}}{4}$ | $\tfrac{\sqrt{70}}{4}z$ |
| 4 | 0 | $\tfrac{\sqrt{35}}{8}$ |

> **Predict.** Use the row $m=2$ to find $F_{52}$ before reading on.

With $l=4$ and $m=2$, equation (6) gives

$$F_{52}=\frac{9zF_{42}-\sqrt{12}\,(z^2+\rho^2)F_{32}}{\sqrt{21}}=\frac{\sqrt5\,z}{\sqrt{21}}\left[\tfrac94(6z^2-\rho^2)-3(z^2+\rho^2)\right].$$

The bracket equals $\tfrac{21}{4}(2z^2-\rho^2)$. The complete third round is

| $m$ | Step | $F_{5m}$ |
|---|---|---|
| 0 | $(9zF_{40}-4r^2F_{30})/5$ | $z^5-5z^3\rho^2+\tfrac{15}{8}z\rho^4$ |
| 1 | $(9zF_{41}-\sqrt{15}\,r^2F_{31})/\sqrt{24}$ | $\tfrac{\sqrt{15}}{8}(8z^4-12z^2\rho^2+\rho^4)$ |
| 2 | $(9zF_{42}-\sqrt{12}\,r^2F_{32})/\sqrt{21}$ | $\tfrac{\sqrt{105}}{4}z(2z^2-\rho^2)$ |
| 3 | $(9zF_{43}-\sqrt7\,r^2F_{33})/4$ | $\tfrac{\sqrt{70}}{16}(8z^2-\rho^2)$ |
| 4 | $3zF_{44}$ | $\tfrac{3\sqrt{35}}{8}z$ |
| 5 | $\sqrt{9/10}\,F_{44}$ | $\tfrac{3\sqrt{14}}{16}$ |

Multiplication by $A_m$ or $B_m$ gives the eleven functions.

## Problem 8. The $11\times21$ matrix

Write out $T^5$, convert it to $U$, and check (14) on one block.

**Solution.**

> **Predict.** Every $S_{5m}$ is even or odd in each coordinate. Into how many blocks does this split the matrix?

Three exponents that add up to 5 contain either one odd member or three, which makes four blocks. In the tables, an entry of $T^5$ is the row factor times the listed integer. Entries outside the blocks are zero.

The block odd in $z$ and even in $x$ and $y$ is

| $m$ | Factor | $x^4z$ | $x^2y^2z$ | $y^4z$ | $x^2z^3$ | $y^2z^3$ | $z^5$ |
|---|---|---|---|---|---|---|---|
| 0 | $1/8$ | 15 | 30 | 15 | −40 | −40 | 8 |
| 2 | $\sqrt{105}/4$ | −1 | 0 | 1 | 2 | −2 | 0 |
| 4 | $3\sqrt{35}/8$ | 1 | −6 | 1 | 0 | 0 | 0 |

The block odd in $x$ and even in $y$ and $z$ is

| $m$ | Factor | $xy^4$ | $xy^2z^2$ | $xz^4$ | $x^3y^2$ | $x^3z^2$ | $x^5$ |
|---|---|---|---|---|---|---|---|
| 1 | $\sqrt{15}/8$ | 1 | −12 | 8 | 2 | −12 | 1 |
| 3 | $\sqrt{70}/16$ | 3 | −24 | 0 | 2 | 8 | −1 |
| 5 | $3\sqrt{14}/16$ | 5 | 0 | 0 | −10 | 0 | 1 |

Exchanging $x$ and $y$ turns $A_1,A_3,A_5$ into $B_1,-B_3,B_5$. The third block, with rows $m=-1,-3,-5$, is therefore the second with $x$ and $y$ exchanged in the column headings and the sign of the middle row reversed.

The block odd in all three coordinates is

| $m$ | Factor | $x^3yz$ | $xy^3z$ | $xyz^3$ |
|---|---|---|---|---|
| −2 | $\sqrt{105}/2$ | −1 | −1 | 2 |
| −4 | $3\sqrt{35}/2$ | 1 | −1 | 0 |

The column factors $\sqrt{D_{ijk}/9!!}$ in (12) do not depend on the order of the exponents. For the patterns $(5,0,0)$, $(4,1,0)$, $(3,2,0)$, $(3,1,1)$ and $(2,2,1)$ they are $1$, $1/3$, $1/\sqrt{21}$, $1/\sqrt{63}$ and $1/\sqrt{105}$. In particular,

$$\chi_{50}=g_{005}-\frac{5}{\sqrt{21}}(g_{203}+g_{023})+\frac58(g_{401}+g_{041})+\frac{\sqrt{105}}{28}\,g_{221}.\tag{16}$$

In the last block the rows of $U$ are $\tfrac{\sqrt{15}}{6}(-1,-1,2)$ and $\tfrac{\sqrt5}{2}(1,-1,0)$. By (13), that block of $G$ has 1 on the diagonal and $3/5$ elsewhere.

> **Predict.** How does this block of $G$ act on a vector whose components sum to zero?

It multiplies the vector by $1-3/5=2/5$. Both rows have zero sum, their squared entries add up to $5/2$, and their ordinary dot product vanishes, so (14) holds. The discarded direction $(1,1,1)$ is proportional to $r^2xyz\,f$, the function (15) with $L=3$ and $M=-2$.

## Problem 9. The cc-pV5Z basis of CO

Place the carbon atom of carbon monoxide at the origin and the oxygen atom on the positive $z$ axis. Take as given the cc-pV5Z shell pattern 6s5p4d3f2g1h on each atom, that is, $6-l$ shells for each $l$ from 0 to 5. Count the functions in both representations. Then find the blocks of the Fock matrix, on the premise that the Fock operator commutes with rotations about $z$ and with the reflection $y\to-y$.

**Solution.** One atom carries $\sum_l(6-l)N_l$ Cartesian functions, which is 126, or $\sum_l(6-l)(2l+1)$ spherical functions, which is 91. For the molecule the transformation reduces 252 functions to 182. Of the 70 combinations removed, ten come from the carbon h shell.

> **Predict.** To how many other basis functions can the Fock operator couple the carbon function $\chi_{55}$?

Both centres lie on the axis, so they share the angle $\varphi$. Rotational invariance makes matrix elements between different $|m|$ vanish, and the reflection separates the even factors $\cos m\varphi$ from the odd factors $\sin m\varphi$. There is thus one block for each signed $m$.

Every shell with $l\ge|m|$ contributes one function to that block, whose dimension is

$$2\sum_{l=|m|}^{5}(6-l)=(6-|m|)(7-|m|).$$

The carbon h shell puts one function into each of the eleven blocks. The block $m=0$ has dimension 42, and the block $m=5$ has dimension 2. The carbon function $\chi_{55}$ can therefore couple to one other function, the oxygen $\chi_{55}$.

## Problem 10. The carbon h shell seen from oxygen

Use atomic units. Model the carbon h shell by $f=\mathcal N e^{-ar^2}$ with an assumed exponent $a$ = 1.2 bohr⁻². On the oxygen atom, at an assumed distance $d$ = 2.1 bohr, place the normalised s function

$$\phi=(2b/\pi)^{3/4}e^{-b|\mathbf r-d\mathbf e_z|^2}$$

with an assumed exponent $b$ = 1.0 bohr⁻². The numerical results belong to this model. Transform the 21 Cartesian overlaps with $\phi$ into 11 spherical ones, and compare the squared norms of the projections of $\phi$ on the two shells.

**Solution.** The radial normalisation of Problem 5 requires $\mathcal N^2=2(2a)^{13/2}/\Gamma(13/2)$. Completing the square combines the two exponentials:

$$e^{-ar^2}e^{-b|\mathbf r-d\mathbf e_z|^2}=e^{-abd^2/p}\,e^{-p|\mathbf r-z_0\mathbf e_z|^2},\qquad p=a+b,\quad z_0=\frac{bd}{p}.$$

Let $E[q]$ be the mean of a polynomial $q$ over this last Gaussian, which has its centre at $(0,0,z_0)$ and the variance $w=1/(2p)$ in each coordinate. Then

$$\langle g_{ijk}|\phi\rangle=K\sqrt{\frac{11!!}{D_{ijk}}}\;E[x^iy^jz^k],\qquad K=\frac{\mathcal N}{\sqrt{4\pi}}\left(\frac{2b}{\pi}\right)^{3/4}\left(\frac{\pi}{p}\right)^{3/2}e^{-abd^2/p}.$$

The model has $z_0$ = 0.955 bohr, $w$ = 0.227 bohr² and $K$ = 0.0444 bohr⁻⁵.

The mean factorises over the coordinates. Odd moments of $x$ and $y$ vanish, which leaves the six monomials of the first block in Problem 8. They need the moments

$$E[x^2]=E[y^2]=w,\qquad E[x^4]=E[y^4]=3w^2,$$

$$E[z]=z_0,\qquad E[z^3]=z_0^3+3wz_0,\qquad E[z^5]=z_0^5+10wz_0^3+15w^2z_0.$$

> **Predict.** Six Cartesian overlaps are nonzero. How many spherical ones survive, and does $w$ remain in $E[S_{5m}]$?

The row $m=2$ cancels in pairs. The row $m=4$ is proportional to $(3-6+3)w^2z_0=0$. For $m=0$, use $E[\rho^2]=2w$ and $E[\rho^4]=8w^2$:

$$E[S_{50}]=(z_0^5+10wz_0^3+15w^2z_0)-10w(z_0^3+3wz_0)+15w^2z_0=z_0^5.$$

All terms in $w$ cancel, and one overlap survives:

$$\langle\chi_{5m}|\phi\rangle=\sqrt{11}\,z_0^5\,K\,\delta_{m0}.\tag{17}$$

Applying (16) to the Cartesian overlaps gives the same result term by term:

| Functions | Entry of $U$ | Overlap of each with $\phi$ | Total contribution |
|---|---|---|---|
| $g_{005}$ | 1 | 0.5166 | 0.5166 |
| $g_{203}$, $g_{023}$ | -1.0911 | 0.2332 | -0.5088 |
| $g_{401}$, $g_{041}$ | 0.6250 | 0.0653 | 0.0817 |
| $g_{221}$ | 0.3660 | 0.0744 | 0.0272 |

The contributions add up to 0.1167, and (17) gives 0.1167.

> **Predict.** Which of the ten discarded functions overlap with $\phi$?

The azimuthal integral removes those with $M\ne0$, leaving the f function and the p function with $M=0$ in (15). Their polynomials are $r^2S_{30}=z^5-\tfrac12z^3\rho^2-\tfrac32z\rho^4$ and $r^4S_{10}=z^5+2z^3\rho^2+z\rho^4$, with the means

$$E[r^2S_{30}]=z_0^3(z_0^2+9w),\qquad E[r^4S_{10}]=z_0(z_0^4+14wz_0^2+35w^2).$$

The basis (15) is orthonormal, so the squared norm of a projection is the sum of the squared overlaps:

$$W_L=\bigl|\langle\chi^{(5)}_{L0}|\phi\rangle\bigr|^2=(2L+1)\,K^2\,\bigl(E[r^{5-L}S_{L0}]\bigr)^2,$$

$$W_{\mathrm{sph}}=W_5,\qquad W_{\mathrm{cart}}=W_5+W_3+W_1.$$

In the model, $W_{\mathrm{sph}}$ is 0.0136, the f term is 0.0912 and the p term is 0.165, so $W_{\mathrm{cart}}$ is 0.270. The eleven spherical h functions on carbon thus carry 5.0 % of the squared norm that the 21 Cartesian functions capture from the oxygen function. The other 95.0 % lies in the f and p components that the $11\times21$ matrix removes.